**Crossover between electron-electron exchange and LO-phonon emission in GaAs**

The program tests the criterion \(nL=n_0\ell\) for equal energy loss to LO phonons and to other electrons, where \(n\) is the electron density, \(n_0\) a density scale fixed by the material, and \(\ell\) and \(L\) are the phonon and collision logarithms. It asserts that both powers, integrated over scattering angle in SI units, agree at the density the criterion gives. It also asserts the weight of the lattice loss peak, the statically screened phonon logarithm, the agreement of the thermal collision integral with an average over binary collisions, and the fast-electron limit with plasmons. For a 0.20 eV electron in a 500 K gas, the crossover is \(3.7\times10^{17}\) cm\(^{-3}\) with static screening and partners at rest. With thermal partners it is \(6.5\times10^{17}\) cm\(^{-3}\) for static screening and \(2.0\times10^{17}\) cm\(^{-3}\) for dynamic screening. A master equation for a nondegenerate gas with statically screened collisions, asserted to return a Maxwellian when phonon emission is switched off, shows that in this model the tail above 0.20 eV holds about 9 % of its Maxwellian population at the first of these densities and 19 % at three times that density.

## Numerical check

```python
"""
Density at which electron-electron energy exchange equals LO-phonon emission.

Result under test, for a test electron of energy E and wavevector k in GaAs:
    n * L(n) = n0 * l
    n0 = eps_s^2 m w_LO^2 (1/eps_inf - 1/eps_s) / e^2   (absolute permittivities)
    l  = 2 arccosh(sqrt(E / hbar w_LO))                 (phonon logarithm)
    L  = [ln(1+b) - b/(1+b)] / 2,  b = (k/kappa)^2      (collision logarithm)
kappa is the inverse Debye length of the electron gas at temperature T_e.

Scaled units in the functions: energy in hbar w_LO, frequency in w_LO, and
wavevector in k_LO with hbar^2 k_LO^2 / 2m = hbar w_LO.  Thus energy = k^2.
    x = test energy, t = k_B T_e, wp2 = plasma frequency squared,
    kap2 = kappa^2 = wp2 / (2 t).
Densities are in cm^-3 unless a name ends in _si.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import wofz

hbar, e, kB = const.hbar, const.e, const.k
eps0, me = const.epsilon_0, const.m_e

# Rough typical GaAs parameters and chosen operating point
mass_ratio, eps_s, eps_inf = 0.067, 12.9, 10.9
E_LO, E_test, E_L, E_gap = 0.036, 0.20, 0.29, 1.42      # eV
T_e, T_lattice = 500.0, 77.0                         # K

mass = mass_ratio * me
w_LO = E_LO * e / hbar
k_LO = np.sqrt(2 * mass * w_LO / hbar)
inv_eps = (1 / eps_inf - 1 / eps_s) / eps0
n0 = (eps_s * eps0)**2 * mass * w_LO**2 * inv_eps / e**2 * 1e-6
n_res = eps_s * eps0 * mass * w_LO**2 / e**2 * 1e-6   # here w_p = w_LO
x0 = E_test / E_LO
t0 = kB * T_e / (E_LO * e)


def kappa2(n, t=t0):
    return n / n_res / (2 * t)


def static_log(b):
    return 0.5 * (np.log1p(b) - b / (1 + b))


def phonon_log(x):
    return 2 * np.arccosh(np.sqrt(x))


def phonon_log_static(x, kap2):
    """Phonon logarithm when the coupling is statically screened."""
    def primitive(q):
        s = q * q + kap2
        return 0.5 * (np.log(s) + kap2 / s)
    k, kp = np.sqrt(x), np.sqrt(x - 1)
    return primitive(k + kp) - primitive(k - kp)


def transfer_grid(x, t, nq, nw):
    """Allowed momentum and energy transfers of the test electron."""
    k = np.sqrt(x)
    q = np.geomspace(0.003, k + np.sqrt(k * k + 10 * t), nq)[:, None]
    low = np.maximum(-2 * k * q - q * q, -10 * t)
    high = 2 * k * q - q * q
    return q, low + (high - low) * np.linspace(0, 1, nw)


def thermal_log(x, t, kap2, nq=400, nw=1001):
    """Collision logarithm from the structure factor of a Maxwellian gas."""
    q, w = transfer_grid(x, t, nq, nw)
    a = 2 * q * np.sqrt(t)
    structure = 2 * np.sqrt(np.pi) / a * np.exp(-((w - q * q) / a)**2)
    inner = trapezoid(w * structure, w, axis=1)
    q = q[:, 0]
    return trapezoid(q**2 / (q**2 + kap2)**2 * inner, np.log(q)) / (2 * np.pi)


def binary_log(x, t, kap2):
    """Same logarithm from binary collisions averaged over partner velocity."""
    k = np.sqrt(x)
    g = np.linspace(1e-4, k + 7 * np.sqrt(t), 1200)[:, None]
    c, weight = np.polynomial.legendre.leggauss(100)
    partner2 = k * k + g * g - 2 * k * g * c
    maxwell = np.exp(-partner2 / t) / (np.pi * t)**1.5
    f = maxwell * (2 * k * g * c - g * g) * static_log(g * g / kap2) / g
    return 2 * np.pi * k * trapezoid(f @ weight, g[:, 0])


def eps_gas(q, w, t, wp2, gamma):
    """Dielectric function of a nondegenerate electron gas (RPA)."""
    a = 2 * q * np.sqrt(t)
    z = w + 1j * gamma
    diff = wofz((z - q * q) / a) - wofz((z + q * q) / a)
    return 1 + 1j * np.sqrt(np.pi) * wp2 / (2 * q * q * a) * diff


def dynamic_log(x, t, wp2, broad=0.02, nq=400, nw=1001):
    """Collision logarithm with dynamic screening, plasmons included."""
    q, w = transfer_grid(x, t, nq, nw)
    loss = (-1 / eps_gas(q, w, t, wp2, broad * np.sqrt(wp2))).imag
    safe = np.where(np.abs(w) < 1e-10, 1e-10, w)
    quantum = safe / (-np.expm1(-safe / t))
    inner = trapezoid(quantum * loss, w, axis=1)
    return 2 / (np.pi * wp2) * trapezoid(inner, np.log(q[:, 0]))


def crossing(collision, phonon, scale=n0):
    """Lower density at which the two energy-loss rates are equal."""
    return brentq(lambda n: n * collision(n) - scale * phonon(n),
                  1e16, 1.5e18, xtol=1e13)


def static_crossing(x=x0, t=t0, kap_factor=1.0, lo=None, scale=n0):
    lo = phonon_log(x) if lo is None else lo
    return crossing(lambda n: static_log(x / (kap_factor * kappa2(n, t))),
                    lambda n: lo, scale)


# ---- Main densities under different treatments of screening
ell = phonon_log(x0)
n_c = static_crossing()
n_thermal = crossing(lambda n: thermal_log(x0, t0, kappa2(n)), lambda n: ell)
n_both = crossing(lambda n: static_log(x0 / kappa2(n)),
                  lambda n: phonon_log_static(x0, kappa2(n)))
n_dynamic = crossing(lambda n: dynamic_log(x0, t0, n / n_res), lambda n: ell)
n_long10 = static_crossing(kap_factor=1e-2)
n_long100 = static_crossing(kap_factor=1e-4)

# ---- Test: both powers in SI units from scattering integrals at n_c
E_si, n_si = E_test * e, n_c * 1e6
k_si = np.sqrt(2 * mass * E_si) / hbar
kp_si = np.sqrt(2 * mass * (E_si - hbar * w_LO)) / hbar
v_si = hbar * k_si / mass
kap_si = np.sqrt(n_si * e**2 / (eps_s * eps0 * kB * T_e))
angle_lo = quad(lambda c: 1 / (k_si**2 + kp_si**2 - 2 * k_si * kp_si * c),
                -1, 1, epsabs=0, epsrel=1e-10, limit=200)[0]
rate_LO = (2 * np.pi / hbar * e**2 * hbar * w_LO * inv_eps / 2
           * mass * kp_si / (4 * np.pi**2 * hbar**2) * angle_lo)
P_LO = rate_LO * hbar * w_LO
coulomb = e**2 / (4 * np.pi * eps_s * eps0)


def transfer_cross_section(c):
    s2 = (1 - c) / 2
    amplitude = mass * coulomb / hbar**2 / (k_si**2 * s2 + kap_si**2)
    return 2 * np.pi * amplitude**2 * E_si * s2


P_ee = n_si * v_si * quad(transfer_cross_section, -1, 1,
                          epsabs=0, epsrel=1e-10, limit=200)[0]
assert abs(P_ee / P_LO - 1) < 1e-5

# ---- Test: oscillator weight of the lattice loss peak
wt2, damp = eps_inf / eps_s, 0.002
w = np.linspace(0, 6, 240001)
eps_lattice = eps_inf * (1 - w**2 - 1j * damp * w) / (wt2 - w**2 - 1j * damp * w)
weight_num = trapezoid((-1 / eps_lattice).imag, w)
assert abs(weight_num / (np.pi / 2 * (1 / eps_inf - 1 / eps_s)) - 1) < 0.005

# ---- Test: screened phonon logarithm against direct quadrature
kap2_c = kappa2(n_c)
k, kp = np.sqrt(x0), np.sqrt(x0 - 1)
direct = quad(lambda q: q**3 / (q * q + kap2_c)**2, k - kp, k + kp)[0]
assert abs(direct / phonon_log_static(x0, kap2_c) - 1) < 1e-7

# ---- Test: structure-factor road against binary-collision road
log_thermal = thermal_log(x0, t0, kap2_c)
assert abs(log_thermal / binary_log(x0, t0, kap2_c) - 1) < 0.005

# ---- Tests: dielectric function, plasmon limit and broadening
q_small = 0.01
static_eps = eps_gas(q_small, 0.0, t0, 0.3, 1e-9).real
assert abs((static_eps - 1) * q_small**2 / (0.3 / (2 * t0)) - 1) < 0.001
log_fast = dynamic_log(40.0, 0.5, 1.0)
log_fast_formula = np.log(2 * 40.0)
assert abs(log_fast / log_fast_formula - 1) < 0.04
log_dyn = dynamic_log(x0, t0, n_dynamic / n_res)
log_dyn_broad = dynamic_log(x0, t0, n_dynamic / n_res, broad=0.04)
assert abs(log_dyn_broad / log_dyn - 1) < 0.03

# ---- Dynamic response of the gas at the phonon frequency
q = np.geomspace(k - kp, k + kp, 2000)
wp2_inf = n_dynamic / n_res * eps_s / eps_inf
ell_dyn = trapezoid(1 / np.abs(eps_gas(q, 1.0, t0, wp2_inf, 1e-6))**2, np.log(q))
ell_stat = phonon_log_static(x0, kappa2(n_dynamic))

# ---- Steady state of test electrons: collisions plus phonon emission
step, bins = 0.05, 280
energy = (np.arange(bins) + 0.5) * step
kk = np.sqrt(energy)
maxwell_pop = kk * np.exp(-energy / t0)
maxwell_pop /= maxwell_pop.sum()


def collision_rates(n):
    """Rate from bin i to bin j, in units where phonon rate = l / k."""
    kap = np.sqrt(kappa2(n))
    ki, kj = kk[:, None], kk[None, :]
    loss = energy[:, None] - energy[None, :]
    lo, hi = np.arctan(np.abs(ki - kj) / kap), np.arctan((ki + kj) / kap)
    total = np.zeros((bins, bins))
    for node, wt in zip(*np.polynomial.legendre.leggauss(48)):
        angle = 0.5 * (hi + lo) + 0.5 * (hi - lo) * node
        qq = kap * np.tan(angle)
        gauss = np.exp(-((loss - qq**2) / (2 * qq * np.sqrt(t0)))**2)
        total += wt * 0.5 * (hi - lo) * np.cos(angle)**2 / kap**3 * gauss
    return n / n0 / ki * total / (2 * np.sqrt(np.pi * t0)) * step


def steady_population(rates, with_phonons):
    rates = rates.copy()
    if with_phonons:
        jump = int(round(1 / step))
        for i in range(jump, bins):
            rates[i, i - jump] += phonon_log(energy[i]) / kk[i]
    generator = rates.T - np.diag(rates.sum(axis=1))
    generator[0, :] = 1.0
    rhs = np.zeros(bins)
    rhs[0] = 1.0
    return np.linalg.solve(generator, rhs)


tail = energy > x0
window = np.abs(energy - x0) < 1.0
factors = [0.1, 0.3, 1.0, 3.0]
tail_fraction, tail_temperature, power_ratio = [], [], []
for factor in factors:
    n = factor * n_c
    rates = collision_rates(n)
    if factor == 1.0:
        i = int(x0 / step)
        mean_loss = rates[i] @ (energy[i] - energy)
        expected = n / n0 * thermal_log(energy[i], t0, kappa2(n)) / kk[i]
        assert abs(mean_loss / expected - 1) < 0.01
        alone = steady_population(rates, False)
        assert np.max(np.abs(alone / maxwell_pop - 1)) < 1e-6
    pop = steady_population(rates, True)
    slope = np.polyfit(energy[window], np.log(pop[window] / kk[window]), 1)[0]
    tail_fraction.append(pop[tail].sum() / maxwell_pop[tail].sum())
    tail_temperature.append(-T_e / (t0 * slope))
    power_ratio.append(n * static_log(x0 / kappa2(n)) / (n0 * ell))
assert np.all(np.diff(tail_fraction) > 0) and tail_fraction[-1] < 1
assert np.all(np.diff(tail_temperature) > 0)

# ---- Largest ratio that static screening permits
n_scan = np.geomspace(1e17, 3e19, 3000)
ratio_scan = n_scan * static_log(x0 / kappa2(n_scan)) / (n0 * ell)
i_peak = int(np.argmax(ratio_scan))

# ---- Size of neglected effects
N_c = 2 * (mass * kB * T_e / (2 * np.pi * hbar**2))**1.5 * 1e-6


def fermi_sum(order, z):
    return float(mp.re(-mp.polylog(order, -z)))


fugacity = brentq(lambda z: fermi_sum(1.5, z) - n_c / N_c, 1e-3, 5)
kap_ratio = fermi_sum(0.5, fugacity) / fermi_sum(1.5, fugacity)
n_degenerate = static_crossing(kap_factor=kap_ratio)
n_eps_inf = static_crossing(kap_factor=eps_s / eps_inf,
                            scale=n0 * (eps_inf / eps_s)**2)
c0 = kap2_c / x0
log_exchange = quad(lambda y: 0.5 * y * (1 / (y + c0)**2 + 1 / (1 - y + c0)**2
                    - 1 / ((y + c0) * (1 - y + c0))), 0, 0.5)[0]
log_c = static_log(1 / c0)


def occupation(T):
    return 1 / np.expm1(E_LO * e / (kB * T))


N300 = occupation(300.0)
ell_abs = 2 * np.arcsinh(np.sqrt(x0))
n_300_emit = static_crossing(lo=(1 + N300) * ell)
n_300_net = static_crossing(lo=(1 + N300) * ell - N300 * ell_abs)
mass_rise = 2 * (1 - mass_ratio)**2 / E_gap * E_test
born = coulomb / (hbar * v_si)

# ---- Output
print(f"GaAs mass {mass_ratio} m_e; eps_s {eps_s}; eps_inf {eps_inf}")
print(f"LO phonon energy: {E_LO*1e3:.0f} meV; test energy: {E_test:.2f} eV")
print(f"L valley: {E_L:.2f} eV; gap: {E_gap:.2f} eV (rough)")
print(f"electron T: {T_e:.0f} K; lattice T: {T_lattice:.0f} K")
print(f"k_B T_e: {kB*T_e/e*1e3:.1f} meV; E/(hbar w_LO): {x0:.3f}")
print(f"phonon occupation at lattice T: {occupation(T_lattice):.4f}")
print(f"density where w_p = w_LO: {n_res:.3e} cm^-3")
print(f"eps_s/eps_inf - 1: {eps_s/eps_inf-1:.4f}")
print(f"density scale n0: {n0:.3e} cm^-3")
print(f"phonon logarithm l: {ell:.3f}")
print(f"n_c, static, partners at rest: {n_c:.3e} cm^-3")
print(f"  b: {1/c0:.2f}; collision logarithm L: {log_c:.3f}")
print(f"  Debye length: {1e9/kap_si:.2f} nm")
print(f"  electron speed: {v_si*100:.3e} cm/s")
print(f"  LO emission time: {1e12/rate_LO:.4f} ps")
print(f"  power to phonons: {P_LO/e*1e-12:.4f} eV/ps")
print(f"  power to electrons: {P_ee/e*1e-12:.4f} eV/ps")
print(f"n_c, static, thermal partners: {n_thermal:.3e} cm^-3")
print(f"n_c, phonon also static-screened: {n_both:.3e} cm^-3")
print(f"n_c, dynamic screening: {n_dynamic:.3e} cm^-3")
print(f"  dynamic logarithm there: {log_dyn:.3f}")
print(f"  static thermal log there: {thermal_log(x0,t0,kappa2(n_dynamic)):.3f}")
print(f"  plasmon energy there: {E_LO*1e3*np.sqrt(n_dynamic/n_res):.2f} meV")
print(f"  phonon log there, static: {ell_stat:.3f}; dynamic: {ell_dyn:.3f}")
print(f"n_c, screening length x10: {n_long10:.3e} cm^-3")
print(f"n_c, screening length x100: {n_long100:.3e} cm^-3")
print(f"fast limit: computed log {log_fast:.3f}, formula {log_fast_formula:.3f}")
for energy_ev in (0.15, 0.20, 0.28):
    print(f"n_c static, E={energy_ev:.2f} eV, {T_e:.0f} K: "
          f"{static_crossing(x=energy_ev/E_LO):.3e} cm^-3")
for temp in (300.0, 700.0):
    print(f"n_c static, E={E_test:.2f} eV, {temp:.0f} K: "
          f"{static_crossing(t=t0*temp/T_e):.3e} cm^-3")
print("n/n_c | P_ee/P_LO | tail pop./Maxwell | tail T (K)")
for row in zip(factors, power_ratio, tail_fraction, tail_temperature):
    print(f"{row[0]:.1f} | {row[1]:.3f} | {row[2]:.3f} | {row[3]:.0f}")
print(f"largest static P_ee/P_LO: {ratio_scan[i_peak]:.2f}"
      f" at {n_scan[i_peak]:.2e} cm^-3")
print(f"band density of states N_c at T_e: {N_c:.3e} cm^-3")
print(f"band-bottom occupation at n_c: {fugacity/(1+fugacity):.3f}")
print(f"n_c with degenerate screening: {n_degenerate:.3e} cm^-3")
print(f"n_c with eps_inf between electrons: {n_eps_inf:.3e} cm^-3")
print(f"L with exchange, faster electron followed: {log_exchange:.3f}")
print(f"n_c, 300 K lattice, emission only: {n_300_emit:.3e} cm^-3")
print(f"n_c, 300 K lattice, net loss: {n_300_net:.3e} cm^-3")
print(f"nonparabolic mass rise at E: {100*mass_rise:.0f} %")
print(f"Born parameter e^2/(4 pi eps hbar v): {born:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
GaAs mass 0.067 m_e; eps_s 12.9; eps_inf 10.9
LO phonon energy: 36 meV; test energy: 0.20 eV
L valley: 0.29 eV; gap: 1.42 eV (rough)
electron T: 500 K; lattice T: 77 K
k_B T_e: 43.1 meV; E/(hbar w_LO): 5.556
phonon occupation at lattice T: 0.0044
density where w_p = w_LO: 8.124e+17 cm^-3
eps_s/eps_inf - 1: 0.1835
density scale n0: 1.491e+17 cm^-3
phonon logarithm l: 3.004
n_c, static, partners at rest: 3.650e+17 cm^-3
  b: 29.59; collision logarithm L: 1.227
  Debye length: 9.17 nm
  electron speed: 1.025e+08 cm/s
  LO emission time: 0.2004 ps
  power to phonons: 0.1796 eV/ps
  power to electrons: 0.1796 eV/ps
n_c, static, thermal partners: 6.542e+17 cm^-3
n_c, phonon also static-screened: 2.089e+17 cm^-3
n_c, dynamic screening: 2.038e+17 cm^-3
  dynamic logarithm there: 2.197
  static thermal log there: 1.148
  plasmon energy there: 18.03 meV
  phonon log there, static: 2.102; dynamic: 3.487
n_c, screening length x10: 1.092e+17 cm^-3
n_c, screening length x100: 6.740e+16 cm^-3
fast limit: computed log 4.316, formula 4.382
n_c static, E=0.15 eV, 500 K: 3.657e+17 cm^-3
n_c static, E=0.20 eV, 500 K: 3.650e+17 cm^-3
n_c static, E=0.28 eV, 500 K: 3.612e+17 cm^-3
n_c static, E=0.20 eV, 300 K: 5.514e+17 cm^-3
n_c static, E=0.20 eV, 700 K: 3.039e+17 cm^-3
n/n_c | P_ee/P_LO | tail pop./Maxwell | tail T (K)
0.1 | 0.191 | 0.005 | 305
0.3 | 0.442 | 0.021 | 318
1.0 | 1.000 | 0.085 | 359
3.0 | 1.807 | 0.187 | 399
largest static P_ee/P_LO: 2.61 at 4.99e+18 cm^-3
band density of states N_c at T_e: 9.364e+17 cm^-3
band-bottom occupation at n_c: 0.309
n_c with degenerate screening: 3.387e+17 cm^-3
n_c with eps_inf between electrons: 2.365e+17 cm^-3
L with exchange, faster electron followed: 0.773
n_c, 300 K lattice, emission only: 5.939e+17 cm^-3
n_c, 300 K lattice, net loss: 3.534e+17 cm^-3
nonparabolic mass rise at E: 25 %
Born parameter e^2/(4 pi eps hbar v): 0.165
ALL CHECKS PASSED
```
